# Firsov inversion: recovering a repulsive potential from its classical deflection function: a program that tests the result

```python
"""Firsov inversion of a classical deflection function at one energy.

Result under test: for a monotonic repulsive potential V(r),
    I(x) = integral from x to infinity of theta(b) / sqrt(b^2 - x^2) db,
    r = x exp(I/pi),   V = E [1 - exp(-2 I/pi)].
E: centre-of-mass energy (eV); b: impact parameter (nm);
theta: centre-of-mass deflection (rad); r: separation (nm);
x = r sqrt(1 - V/E): parameter of the recovered curve (nm).
Known potential: Ziegler-Biersack-Littmark (ZBL) universal potential, Ga on Si.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# Inputs: ion 1 = Ga, target 2 = Si; standard atomic masses in u
Z1, Z2, M1, M2 = 31, 14, 69.723, 28.085
E_LAB = 30000.0
E = E_LAB * M2 / (M1 + M2)
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
COULOMB = Z1 * Z2 * sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
A = 0.88534 * BOHR / (Z1**0.23 + Z2**0.23)
TERMS = [(0.18175, 3.19980), (0.50986, 0.94229),
         (0.28022, 0.40290), (0.02817, 0.20162)]
B_MIN, B_MAX = 1e-4, 100 * A
NODES, WEIGHTS = np.polynomial.legendre.leggauss(300)


def potential(r):
    return COULOMB / r * sum(c * np.exp(-k * r / A) for c, k in TERMS)


def potential_slope(r):
    return -potential(r) / r - COULOMB / r * sum(
        c * k / A * np.exp(-k * r / A) for c, k in TERMS)


def turning_point(b, energy):
    low, high = b.copy(), b + COULOMB / energy
    for _ in range(80):
        mid = 0.5 * (low + high)
        allowed = 1 - potential(mid) / energy - (b / mid)**2 > 0
        high = np.where(allowed, mid, high)
        low = np.where(allowed, low, mid)
    return 0.5 * (low + high)


def deflection(b, energy, rule=(NODES, WEIGHTS)):
    """Orbit integral with r = r0/sin(t), without subtracting from pi."""
    b = np.atleast_1d(np.asarray(b, float))
    r0 = turning_point(b, energy)
    t = np.pi / 4 * (rule[0] + 1)
    drop = potential(r0)[:, None] - potential(r0[:, None] / np.sin(t))
    q = drop * ((r0 / b)**2)[:, None] / (energy * np.cos(t)**2)
    return 2 * (-np.expm1(-0.5 * np.log1p(q))) @ (rule[1] * np.pi / 4)


def make_table(energy, size):
    log_b = np.linspace(np.log(B_MIN), np.log(B_MAX), size)
    b = np.exp(log_b)
    return log_b, np.log(b * np.tan(deflection(b, energy) / 2))


def angle_function(log_b, values):
    spline = CubicSpline(log_b, values)
    return lambda b: 2 * np.arctan(np.exp(spline(np.log(b))) / b)


def abel_integral(function, x, b_end):
    upper = np.arccosh(b_end / x)
    u = upper[:, None] * (NODES + 1) / 2
    return function(x[:, None] * np.cosh(u)) @ WEIGHTS * upper / 2


def invert(function, energy, x, b_end=B_MAX):
    integral = abel_integral(function, x, b_end)
    return (x * np.exp(integral / np.pi),
            -energy * np.expm1(-2 * integral / np.pi), integral)


# Forward deflection: quadrature refinement and Newtonian trajectories
b_check = np.geomspace(B_MIN, B_MAX, 25)
coarse_rule = np.polynomial.legendre.leggauss(180)
assert np.allclose(deflection(b_check, E), deflection(b_check, E, coarse_rule),
                   rtol=1e-7, atol=0)


def motion(_, state):
    px, py, vx, vy = state
    r = np.hypot(px, py)
    pull = -potential_slope(r) / (2 * E * r)   # unit mass, unit initial speed
    return [vx, vy, pull * px, pull * py]


trajectory_gap = 0.0
for b in (0.02, 0.1):
    path = solve_ivp(motion, (0, 6), [-3, b, 1, 0], method="DOP853",
                     rtol=1e-11, atol=1e-13)
    angle = np.arctan2(path.y[3, -1], path.y[2, -1])
    trajectory_gap = max(trajectory_gap, abs(angle - deflection(b, E)[0]))
assert trajectory_gap < 1e-7

# Abel form of the deflection, integrated over r = r0 + w^2
for b in (0.005, 0.02, 0.1):
    r0 = turning_point(np.array([b]), E)[0]
    w = np.sqrt(3.0) * (NODES + 1) / 2
    r = r0 + w**2
    dlog_n = -potential_slope(r) / (2 * (E - potential(r)))
    root = np.sqrt(r**2 * (1 - potential(r) / E) - b**2)
    abel = 2 * b * np.sum(WEIGHTS * np.sqrt(3.0) / 2 * 2 * w * dlog_n / root)
    assert abs(abel / deflection(b, E)[0] - 1) < 1e-6

# Kernel integral, with endpoint singularities handled by the quadrature
for x, y in ((0.3, 1.0), (1.0, 7.0)):
    kernel = quad(lambda b: b / np.sqrt((b + x) * (b + y)), x, y,
                  weight="alg", wvar=(-0.5, -0.5))[0]
    assert abs(kernel - np.pi / 2) < 1e-9

# Rutherford deflection must return the bare Coulomb potential
diameter = COULOMB / E
r_c, v_c, _ = invert(lambda b: 2 * np.arctan(diameter / (2 * b)), E,
                     np.geomspace(0.001, 0.5, 20), 1e9)
assert np.allclose(v_c * r_c, COULOMB, rtol=1e-7)

# Recovery of the screened potential and convergence with table size
x_test = np.geomspace(2e-4, 0.2, 200)
sizes, errors = (40, 80, 160), []
for size in sizes:
    r, v, _ = invert(angle_function(*make_table(E, size)), E, x_test)
    errors.append(np.max(np.abs(v / potential(r) - 1)))
assert errors[-1] < 1e-5
assert errors[0] > 8 * errors[1] and errors[1] > 8 * errors[2]

fine_table = make_table(E, 640)
theta = angle_function(*fine_table)

# Head-on distance from the deflection function alone
span = np.log(B_MAX / B_MIN)
log_nodes = np.log(B_MIN) + span * (NODES + 1) / 2
outer = np.sum(WEIGHTS * span / 2 * theta(np.exp(log_nodes)))
inner = np.pi - theta(B_MIN)      # pi - theta is linear in b below B_MIN
r_min_data = 2 * B_MIN * np.exp((outer - inner) / np.pi)
r_min = brentq(lambda r: potential(r) - E, 1e-3, 1.0)
assert abs(r_min_data / r_min - 1) < 1e-5

# Data at half the energy must give the same potential on the shared range
r_half, v_half, _ = invert(angle_function(*make_table(E / 2, 640)), E / 2,
                           np.geomspace(0.002, 0.1, 40))
r_full, v_full, _ = invert(theta, E, np.geomspace(2e-4, 0.2, 500))
log_v = CubicSpline(np.log(r_full), np.log(v_full))
energy_gap = np.max(np.abs(v_half / np.exp(log_v(np.log(r_half))) - 1))
assert energy_gap < 1e-5

# First-order error formula at fixed r, for a relative change of tan(theta/2)
x_rows = np.array([0.001, 0.005, 0.01, 0.02, 0.04, 0.07, 0.1])
r_rows, v_rows, i_rows = invert(theta, E, x_rows)
true_rows = potential(r_rows)
eps = 1e-4
shifted = angle_function(fine_table[0], fine_table[1] + np.log1p(eps))
r_s, v_s, _ = invert(shifted, E, x_rows)
delta_i = eps * abel_integral(lambda b: np.sin(theta(b)), x_rows, B_MAX)
predicted = delta_i / np.pi * (2 * (E - true_rows)
                               + r_rows * abs(potential_slope(r_rows)))
assert np.allclose(v_s - potential(r_s), predicted, rtol=0.01)

# Independent 1 % errors on an 80-point table
rng = np.random.default_rng(7)
noise, draws = 0.01, 200
grid80, values80 = make_table(E, 80)
scatter = []
for _ in range(draws):
    noisy = angle_function(grid80, values80 + noise * rng.standard_normal(80))
    r_n, v_n, _ = invert(noisy, E, x_rows)
    scatter.append(v_n / potential(r_n) - 1)
noise_rms = np.sqrt(np.mean(np.square(scatter), axis=0))
assert np.all(noise_rms < noise)

# Incomplete data: deflection known only up to half the Si bond length
lattice = sc.physical_constants["lattice parameter of silicon"][0] * 1e9
half_bond = np.sqrt(3) / 8 * lattice
r_t, v_t, _ = invert(theta, E, x_rows, half_bond)
cut_bias = v_t / potential(r_t) - 1
assert np.all(cut_bias < 0) and np.all(np.diff(cut_bias) < 0)

# Neglected effects, sized for this collision
speed = np.sqrt(2 * E_LAB * sc.e / (M1 * sc.atomic_mass))
z_sum = Z1 + Z2
loss = (0.35 * z_sum**(5 / 3) * sc.hbar * speed / (BOHR * 1e-9) / sc.e
        / (1 + 0.16 * z_sum**(1 / 3) * r_min / BOHR)**5)
E_mean = E - loss / 2
r_w, v_w, _ = invert(angle_function(*make_table(E_mean, 640)), E, x_rows)
loss_bias = v_w / potential(r_w) - 1
assert np.allclose(loss_bias, E / E_mean - 1, atol=1e-5)
reduced_mass = M1 * M2 / (M1 + M2) * sc.atomic_mass
wave = sc.hbar / np.sqrt(2 * reduced_mass * E * sc.e) * 1e9
b_wave = brentq(lambda b: b * theta(b) - wave, 0.05, 0.9)
thermal = 2 * np.sqrt(sc.k * 300 / (M2 * sc.atomic_mass)) / speed
bond_scale = 3.0                  # rough chemical energy scale, eV
r_bond = brentq(lambda r: potential(r) - bond_scale, 0.05, 1.0)

print(f"Ga: Z = {Z1}, mass = {M1} u; Si: Z = {Z2}, mass = {M2} u")
print(f"Laboratory energy = {E_LAB/1000:.1f} keV")
print(f"Centre-of-mass energy E = {E:.2f} eV")
print(f"Z1 Z2 e^2/(4 pi eps0) = {COULOMB:.3f} eV nm")
print(f"ZBL screening length = {A:.6f} nm")
print(f"Bare Coulomb head-on distance = {diameter:.5f} nm")
print(f"Table range of b = {B_MIN:.1e} to {B_MAX:.4f} nm")
print(f"Trajectory minus quadrature, largest = {trajectory_gap:.1e} rad")
print("Deflection table: b (nm), theta (deg)")
for b in x_rows:
    print(f"  {b:.3f}  {np.degrees(theta(b)):.4f}")
print("Recovery: x (nm), I (rad), r (nm), V recovered (eV), V true (eV)")
for row in zip(x_rows, i_rows, r_rows, v_rows, true_rows):
    print("  {:.3f}  {:.6f}  {:.6f}  {:.3f}  {:.3f}".format(*row))
print("Largest relative error of V, x from 0.0002 to 0.2 nm:")
for size, error in zip(sizes, errors):
    print(f"  {size} table points: {error:.2e}")
print(f"Head-on distance from theta = {r_min_data:.6f} nm")
print(f"Head-on distance from V = E: {r_min:.6f} nm")
print(f"V from E/2 data against E data, largest gap = {energy_gap:.1e}")
print(f"Noise: {100*noise:.1f} % in tan(theta/2), 80 points, {draws} draws")
print(f"Cutoff: half Si bond length = {half_bond:.4f} nm")
print("Errors of V: r (nm), noise rms (%), r with cutoff (nm), cutoff bias (%)")
for row in zip(r_rows, 100 * noise_rms, r_t, 100 * cut_bias):
    print("  {:.5f}  {:.3f}  {:.5f}  {:.2f}".format(*row))
print(f"Firsov straight-path loss at head-on distance = {loss:.0f} eV")
print(f"Loss divided by E = {100*loss/E:.2f} %")
print(f"Bias of V from using E for E - loss/2 = {100*loss_bias[3]:.2f} %")
print(f"Reduced de Broglie wavelength = {wave:.2e} nm")
print(f"b theta equals that wavelength at b = {b_wave:.3f} nm")
print(f"Thermal rms relative energy spread at 300 K = {100*thermal:.2f} %")
print(f"ZBL V falls to {bond_scale:.0f} eV (rough bond scale) at {r_bond:.3f} nm")
print(f"{bond_scale:.0f} eV over V at outermost row = "
      f"{100*bond_scale/true_rows[-1]:.1f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Ga: Z = 31, mass = 69.723 u; Si: Z = 14, mass = 28.085 u
Laboratory energy = 30.0 keV
Centre-of-mass energy E = 8614.33 eV
Z1 Z2 e^2/(4 pi eps0) = 624.945 eV nm
ZBL screening length = 0.011603 nm
Bare Coulomb head-on distance = 0.07255 nm
Table range of b = 1.0e-04 to 1.1603 nm
Trajectory minus quadrature, largest = 9.6e-12 rad
Deflection table: b (nm), theta (deg)
  0.001  170.9240
  0.005  136.0604
  0.010  99.4409
  0.020  52.7699
  0.040  16.9462
  0.070  4.2090
  0.100  1.3303
Recovery: x (nm), I (rad), r (nm), V recovered (eV), V true (eV)
  0.001  9.330882  0.019494  8591.658  8591.658
  0.005  4.369477  0.020091  8080.811  8080.811
  0.010  2.451920  0.021825  6805.847  6805.847
  0.020  1.006140  0.027550  4074.458  4074.458
  0.040  0.257035  0.043410  1300.308  1300.308
  0.070  0.054319  0.071221  292.798  292.798
  0.100  0.015508  0.100495  84.628  84.628
Largest relative error of V, x from 0.0002 to 0.2 nm:
  40 table points: 9.38e-05
  80 table points: 5.81e-06
  160 table points: 3.06e-07
Head-on distance from theta = 0.019469 nm
Head-on distance from V = E: 0.019469 nm
V from E/2 data against E data, largest gap = 2.1e-10
Noise: 1.0 % in tan(theta/2), 80 points, 200 draws
Cutoff: half Si bond length = 0.1176 nm
Errors of V: r (nm), noise rms (%), r with cutoff (nm), cutoff bias (%)
  0.01949  0.268  0.01948  -0.19
  0.02009  0.370  0.02007  -0.20
  0.02182  0.489  0.02180  -0.24
  0.02755  0.527  0.02752  -0.42
  0.04341  0.651  0.04337  -1.34
  0.07122  0.572  0.07115  -6.37
  0.10049  0.564  0.10036  -27.69
Firsov straight-path loss at head-on distance = 276 eV
Loss divided by E = 3.20 %
Bias of V from using E for E - loss/2 = 1.63 %
Reduced de Broglie wavelength = 1.10e-05 nm
b theta equals that wavelength at b = 0.372 nm
Thermal rms relative energy spread at 300 K = 0.21 %
ZBL V falls to 3 eV (rough bond scale) at 0.207 nm
3 eV over V at outermost row = 3.5 %
ALL CHECKS PASSED
```
